# Dynamic Sternheimer equations for the density response

The linear density response of a closed-shell Kohn–Sham (KS) system can be computed from its occupied orbitals by solving two inhomogeneous equations per orbital. This page derives these equations, proves that they are equivalent to the Dyson equation, and solves them for a model of the Na₈ jellium sphere.

## Premises and conventions

We use Hartree atomic units, $\hbar=m_e=e=4\pi\varepsilon_0=1$, with lengths in bohr ($a_0$). Potentials are potential energies of an electron.

**P1. Ground state.** The static KS Hamiltonian $h_0=-\tfrac12\nabla^2+v_s(\mathbf r)$ has a real, local, spin-independent potential and a discrete spectrum. Its eigenfunctions, $h_0\varphi_p=\varepsilon_p\varphi_p$, are chosen real and form a complete orthonormal set. We write $\Delta_{pq}=\varepsilon_p-\varepsilon_q$.

**P2. Occupations.** The indices $i,j$ label occupied orbitals, $a$ empty ones, and $p,q$ either kind. Occupations count both spins and are fixed in time, with $f_i=2$ and $f_a=0$. We keep the symbol $f_i$ to show where their equality is used. The gap $E_g=\min_{a,i}\Delta_{ai}$ is positive.

**P3. Dynamics.** Each occupied orbital starts in its ground-state form at $t\to-\infty$ and obeys

$$
i\,\partial_t\varphi_i(t)=\left[h_0+\delta v_s(\mathbf r,t)\right]\varphi_i(t),\qquad n(\mathbf r,t)=\sum_i f_i\,|\varphi_i(\mathbf r,t)|^2 .
$$

**P4. Perturbation.** The external perturbation is real, local and spin-independent, and it is treated to first order. It has the form

$$
\delta v_{\rm ext}(\mathbf r,t)=\delta v_{\rm ext}(\mathbf r)\,e^{-i\omega t}+\delta v_{\rm ext}(\mathbf r)^*\,e^{i\omega^*t},
$$

with $\operatorname{Im}\omega>0$, so that it vanishes in the remote past. The complex amplitudes $\delta v_s(\mathbf r)$ and $\delta n(\mathbf r)$ are defined in the same way. A real frequency means the limit $\operatorname{Im}\omega\to0^+$.

**P5. Kernel.** The induced Hartree and exchange-correlation potential is linear in $\delta n$:

$$
\delta v_s(\mathbf r)=\delta v_{\rm ext}(\mathbf r)+\int f_{\rm Hxc}(\mathbf r,\mathbf r',\omega)\,\delta n(\mathbf r')\,d^3r' . \tag{1}
$$

The kernel $f_{\rm Hxc}$ is given. It is the sum of $1/|\mathbf r-\mathbf r'|$ and an exchange-correlation kernel, or a model for that sum.

## Step 1: First-order orbitals

The perturbation contains two exponentials, so we try

$$
\varphi_i(t)=e^{-i\varepsilon_it}\left[\varphi_i+u_i^{+}e^{-i\omega t}+(u_i^{-})^*\,e^{i\omega^*t}\right], \tag{2}
$$

where the functions $u_i^\pm(\mathbf r)$ are of first order. Insert this in P3 and divide by $e^{-i\varepsilon_it}$. The zeroth order is the eigenvalue equation of P1. The first order is satisfied if the coefficients of each exponential match:

$$
(\varepsilon_i+\omega)\,u_i^+=h_0u_i^++\delta v_s\,\varphi_i ,
$$

$$
(\varepsilon_i-\omega^*)\,(u_i^-)^*=h_0(u_i^-)^*+\delta v_s^*\,\varphi_i .
$$

Take the complex conjugate of the second equation. Since $h_0$ and $\varphi_i$ are real, both equations then have the same source:

$$
(h_0-\varepsilon_i\mp\omega)\,u_i^\pm=-\delta v_s\,\varphi_i . \tag{3}
$$

The spectrum of $h_0$ is real and $\operatorname{Im}\omega>0$, so Eq. (3) has a unique solution. The correction in Eq. (2) vanishes as $t\to-\infty$, as P3 requires. Any other first-order solution with this property would differ from it by a function that evolves under $h_0$. Such a function has a constant norm, which is zero in the remote past, so Eq. (2) is the solution.

## Step 2: First-order density

To first order, the squared modulus of Eq. (2) is

$$
|\varphi_i(t)|^2=\varphi_i^2+\left[\varphi_i\,(u_i^++u_i^-)\,e^{-i\omega t}+\text{c.c.}\right].
$$

The term with $u_i^-$ comes from the conjugate of the last term of Eq. (2). Summing with the occupations gives

$$
\delta n=\sum_if_i\,\varphi_i\,(u_i^++u_i^-). \tag{4}
$$

## Step 3: Occupied–occupied terms cancel

Define $V_{pq}=\int\varphi_p\,\delta v_s\,\varphi_q\,d^3r$. The orbitals are real and the potential is local, so $V_{pq}=V_{qp}$ even for complex $\delta v_s$. Taking the scalar product of Eq. (3) with $\varphi_p$ and using completeness yields

$$
u_i^\pm=-\sum_p\frac{V_{pi}}{\Delta_{pi}\mp\omega}\,\varphi_p . \tag{5}
$$

In Eq. (4) the two denominators combine as $1/(\Delta-\omega)+1/(\Delta+\omega)=2\Delta/(\Delta^2-\omega^2)$, so

$$
\delta n=-\sum_i\sum_pf_i\,T_{ip},\qquad T_{ip}=\frac{2\Delta_{pi}}{\Delta_{pi}^2-\omega^2}\,V_{pi}\,\varphi_i\varphi_p . \tag{6}
$$

Exchanging the two indices leaves $V_{pi}\varphi_i\varphi_p$ unchanged and reverses the sign of $\Delta_{pi}$. Hence $T_{ip}=-T_{pi}$ and $T_{ii}=0$. In the part of Eq. (6) where $p$ is occupied, each pair of distinct orbitals appears twice, once in each order. That part is therefore

$$
\delta n_{\rm oo}=-\sum_{i<j}(f_i-f_j)\,T_{ij}. \tag{7}
$$

For equal occupations it vanishes pair by pair: the admixture of $\varphi_j$ to orbital $i$ changes the density by the opposite of the admixture of $\varphi_i$ to orbital $j$.

The equality of the $f_i$ was not used before this point. For fixed but unequal occupations, Eq. (7) has to be added to the density of Eq. (10) below. It is itself built from occupied orbitals.

## Step 4: Projection

Define the projectors on the occupied space and on its complement,

$$
P_v=\sum_j|\varphi_j\rangle\langle\varphi_j|,\qquad P_c=1-P_v , \tag{8}
$$

and set $\psi_i^\pm=P_cu_i^\pm$. The $\varphi_j$ are eigenfunctions of $h_0$, so $P_c$ commutes with $h_0$. Applying $P_c$ to Eq. (3) gives the **dynamic Sternheimer equations**

$$
\boxed{(h_0-\varepsilon_i\mp\omega)\,\psi_i^\pm=-P_c\,\delta v_s\,\varphi_i,\qquad P_v\psi_i^\pm=0 .} \tag{9}
$$

The discarded parts $P_vu_i^\pm$ contribute $\delta n_{\rm oo}=0$ to Eq. (4), and therefore

$$
\boxed{\delta n=\sum_if_i\,\varphi_i\,(\psi_i^++\psi_i^-).} \tag{10}
$$

Equations (1), (9) and (10) form a closed linear system. Its ingredients are $h_0$, the kernel, the perturbation and the occupied orbitals with their energies. No empty orbital appears in it.

**Real frequencies.** On the range of $P_c$, the operator in Eq. (9) has the eigenvalues $\Delta_{ai}\mp\omega$. For a given $\delta v_s$, the real-frequency limit thus exists whenever $|\omega|$ differs from every $\Delta_{ai}$. For $|\omega|<E_g$ these eigenvalues are at least $E_g-|\omega|$, so the operator is positive definite there. At $\omega=0$ the two equations coincide, and $\delta n=2\sum_if_i\varphi_i\psi_i^+$.

**Imposing the side condition.** On the occupied space the same operator has the eigenvalues $\Delta_{ji}\mp\omega$, which can vanish at real $\omega$. Replace $h_0$ by $h_0+\lambda P_v$ in Eq. (9). This leaves the equation on the range of $P_c$ unchanged, while its scalar product with $\varphi_j$ becomes

$$
(\Delta_{ji}+\lambda\mp\omega)\,\langle\varphi_j|\psi_i^\pm\rangle=0 .
$$

If $\lambda>|\omega|+\max_{i,j}\Delta_{ji}$, the bracket is positive, and $P_v\psi_i^\pm=0$ follows from the equation itself. For real $|\omega|<E_g$ the shifted operator is then positive definite on the whole space.

## Step 5: Equivalence with the Dyson equation

The KS response function is defined by

$$
\chi_s(\mathbf r,\mathbf r',\omega)=\sum_{p,q}(f_p-f_q)\,\frac{\varphi_p(\mathbf r)\varphi_q(\mathbf r)\,\varphi_q(\mathbf r')\varphi_p(\mathbf r')}{\omega-\Delta_{qp}} .
$$

Pairs with equal occupations drop out. The terms $(p,q)=(i,a)$ and $(a,i)$ carry the factors $f_i/(\omega-\Delta_{ai})$ and $-f_i/(\omega+\Delta_{ai})$, which add to give

$$
\chi_s(\mathbf r,\mathbf r',\omega)=-\sum_{i,a}f_i\,\frac{2\Delta_{ai}}{\Delta_{ai}^2-\omega^2}\,\varphi_i(\mathbf r)\varphi_a(\mathbf r)\,\varphi_a(\mathbf r')\varphi_i(\mathbf r') . \tag{11}
$$

The solution of Eq. (9) is Eq. (5) with $p$ restricted to empty orbitals. Equation (10) therefore equals $-\sum_{i,a}f_iT_{ia}$, which is the integral of Eq. (11) against $\delta v_s(\mathbf r')$. In operator notation, solving Eq. (9) and forming Eq. (10) produces $\delta n=\chi_s\,\delta v_s$. Inserting Eq. (1) gives

$$
(1-\chi_sf_{\rm Hxc})\,\delta n=\chi_s\,\delta v_{\rm ext}. \tag{12}
$$

Where $1-\chi_sf_{\rm Hxc}$ is invertible, this defines the interacting response function through $\delta n=\chi\,\delta v_{\rm ext}$. Since $\delta v_{\rm ext}$ is arbitrary,

$$
\chi=\chi_s+\chi_s\,f_{\rm Hxc}\,\chi , \tag{13}
$$

which is the Dyson equation.

Conversely, let $\delta n$ solve Eq. (12), build $\delta v_s$ from Eq. (1), and solve Eq. (9). Equation (10) returns $\chi_s\delta v_s$, which by Eq. (12) is the original $\delta n$. Under P1–P5 the two formulations thus have the same solutions at every frequency at which $\chi_s$ is finite.

## Illustration: a model Na₈ jellium sphere

### Model

Take $N$ = 8 electrons and a uniform positive sphere with an assumed Wigner–Seitz radius $r_s$ = 4 $a_0$. Its radius is $R_b=r_sN^{1/3}$ = 8 $a_0$. The KS potential is assumed to be zero inside a hard spherical wall, placed at an assumed radius $L$ = 10 $a_0$.

For the kernel we assume the separable form $f_{\rm Hxc}=\kappa\,\mathbf r\cdot\mathbf r'$ with $\kappa=1/R_b^3$. This value reproduces the interior Hartree potential of a rigidly displaced uniform electron sphere. That potential is $N(3R_b^2-r^2)/(2R_b^3)$, and a small shift $\zeta$ along $z$ changes it by $N\zeta z/R_b^3$, where $N\zeta=\int z\,\delta n\,d^3r$. All numbers below belong to this model.

The orbitals are $g_l(r)Y_{lm}$, with real spherical harmonics $Y_{lm}$ and

$$
g_l(r)=\sqrt{\frac{2}{L^3}}\;\frac{j_l(k_lr)}{j_{l+1}(k_lL)},\qquad \varepsilon_l=\frac{k_l^2}{2}.
$$

Here $k_lL$ is a zero of the spherical Bessel function $j_l$, and the slope at the wall is $g_l'(L)=-k_l\sqrt{2/L^3}$. The first zeros for $l=0$ and $l=1$ give the 1s level at 1.34 eV and the 1p level at 2.75 eV, which together hold the eight electrons. The lowest empty level is 1d, and $E_g$ = 1.77 eV.

Apply a field of amplitude $E$ along $z$ at a photon energy of 1 eV, which lies below both the gap and the 1s–1p spacing. Then $\delta v_{\rm ext}=Ez$. The dipole amplitude is $\mu=-\int z\,\delta n\,d^3r$, and the polarisability is $\alpha=\mu/E$. By axial symmetry the $x$ and $y$ moments of $\delta n$ vanish, so Eq. (1) becomes $\delta v_s=E_sz$ with $E_s=E-\kappa\mu$. Defining the KS polarisability by $\mu=\alpha_sE_s$, we obtain

$$
\frac{E_s}{E}=\frac{1}{1+\kappa\alpha_s},\qquad \alpha=\frac{\alpha_s}{1+\kappa\alpha_s}. \tag{14}
$$

### Radial solution

At this frequency no $\varepsilon_i\pm\omega$ is an eigenvalue of $h_0$, so we can solve Eq. (3) and project afterwards. The angular dependence follows from $\cos\theta\,Y_{lm}=\sum_{l'=l\pm1}c_{ll'm}Y_{l'm}$. The weights $w_{ll'}=\sum_mc_{ll'm}^2$ are $w_{01}=w_{10}=1/3$ and $w_{12}=2/3$. With $u^\pm=E_s\sum_{l'}c_{ll'm}U_{ll'}^\pm(r)Y_{l'm}$, Eq. (3) reads

$$
(H_{l'}-\varepsilon_l\mp\omega)\,U_{ll'}^\pm=-r\,g_l,\qquad H_{l'}=-\frac{1}{2r}\frac{d^2}{dr^2}\,r+\frac{l'(l'+1)}{2r^2},
$$

where $U_{ll'}^\pm$ is regular at the origin and zero at the wall.

Differentiation gives $(H_{l'}-\varepsilon_l)(rg_l)=-D_{ll'}$, with $D_{ll'}=g_l'-lg_l/r$ for $l'=l+1$ and $D_{ll'}=g_l'+(l+1)g_l/r$ for $l'=l-1$. By the Bessel recurrences, both expressions equal $g_l'(L)\,j_{l'}(k_lr)/j_{l'}(k_lL)$, which $H_{l'}-\varepsilon_l$ annihilates. Hence $\pm rg_l/\omega-D_{ll'}/\omega^2$ is a particular solution. Adding the regular homogeneous solution that cancels it at the wall gives

$$
U_{ll'}^\pm=\pm\frac{r\,g_l}{\omega}+\frac{g_l'(L)}{\omega^2}\left[\frac{j_{l'}(k_\pm r)}{j_{l'}(k_\pm L)}-\frac{j_{l'}(k_lr)}{j_{l'}(k_lL)}\right],\qquad k_\pm=\sqrt{2(\varepsilon_l\pm\omega)} .
$$

By Eq. (4), the channel $l\to l'$ contributes to $\alpha_s$ the amount

$$
A_{ll'}=-2w_{ll'}\int_0^Lr^3g_l\,(U_{ll'}^++U_{ll'}^-)\,dr . \tag{15}
$$

By Eq. (6), the share of this that comes from a single level with angular momentum $l'$, radial function $\tilde g$ and energy $\varepsilon_l+\Delta$ is

$$
B=\frac{4w_{ll'}\,\Delta}{\Delta^2-\omega^2}\left(\int_0^Lr^3\,\tilde g\,g_l\,dr\right)^2 . \tag{16}
$$

Projection with $P_c$ removes the share of 1p from the channel s → p and the share of 1s from the channel p → s.

### Results

The contributions to $\alpha_s$, in units of $a_0^3$, are:

| Channel | Unprojected, Eq. (15) | Occupied share, Eq. (16) | Projected |
|---|---|---|---|
| s → p | 1473.72 | 1472.85 | 0.87 |
| p → s | -1323.25 | -1472.85 | 149.59 |
| p → d | 2239.74 | 0 | 2239.74 |
| Sum | 2390.21 | 0 | 2390.21 |

The two occupied shares cancel, as Eq. (7) requires, and $\alpha_s$ = 2390.21 $a_0^3$ has been obtained without any empty orbital.

For comparison, the sum over empty states in Eq. (11) amounts to adding Eq. (16) level by level. The lowest empty level of each channel gives a total of 2388.05 $a_0^3$, and the lowest three give 2390.20 $a_0^3$. Every omitted term is positive because $\Delta>\omega$, so the sum approaches the Sternheimer value from below. With three levels per channel the relative shortfall is 6.5 × 10⁻⁶.

Finally, $\kappa\alpha_s$ = 4.67. By Eq. (14), the induced potential reduces the effective field to $E_s/E$ = 0.176, and the self-consistent polarisability of the model at 1 eV is $\alpha$ = 422 $a_0^3$.